# Large-deflection Ritz calculation of bifurcation in a film-coated circular wafer: a numerical check

```python
"""Bifurcation of a film-coated circular wafer, by large-deflection Ritz energy.

Result under test: for constant-curvature shapes of a cubic (001) wafer the
equal-curvature cap becomes unstable at the film force per length
   f_c = (2/3) (Q11 + Q12 + k) (h^3/R^2) sqrt(k/Estar),
   k = min(Q11 - Q12, 2 Q66),  1/Estar = (6 S11 + 2 S12 + S66)/8,
at curvature (4 h/R^2) sqrt(k/Estar); mismatch strain = f_c/(M_f h_f).
Q, S: plane-stress stiffness and compliance of the wafer; h, R: its thickness
and radius; M_f, h_f: biaxial modulus and thickness of the film.
Scaled variables: lengths in the plane / R, deflection / h, curvature * R^2/h,
strain * R^2/h^2, film force F = f R^2/h^3 (GPa). Energies are means over the disc.
"""
from types import SimpleNamespace
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants
from scipy.linalg import eigh, solve_triangular
from scipy.optimize import brentq, minimize


def disc_rule(n_radial, n_angle):
    """Quadrature points and weights for the mean over the unit disc."""
    g, wg = np.polynomial.legendre.leggauss(n_radial)
    r = (g + 1) / 2
    angle = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    x = np.outer(r, np.cos(angle)).ravel()
    y = np.outer(r, np.sin(angle)).ravel()
    return x, y, np.repeat(wg * r / n_angle, n_angle)


def products(x, y, low, high):
    """Chebyshev products T_i(x) T_j(y), low <= i+j <= high, with derivatives."""
    def table(v):
        return [[cheb.chebval(v, cheb.chebder([0] * n + [1], order))
                 for n in range(high + 1)] for order in range(3)]
    tx, ty = table(x), table(y)
    pairs = [(i, j) for i in range(high + 1) for j in range(high + 1)
             if low <= i + j <= high]

    def make(p, q):
        return np.array([tx[p][i] * ty[q][j] + 0 * x for i, j in pairs])
    return (pairs, make(0, 0), make(1, 0), make(0, 1),
            make(2, 0), make(0, 2), make(1, 1))


def compliance(Q):
    det = Q[0]**2 - Q[1]**2
    return Q[0] / det, -Q[1] / det, 1 / Q[2]


def build_plate(degree, Q):
    """Ritz matrices; the Airy function is clamped (force-free wafer edge)."""
    x, y, w = disc_rule(16, 40)
    pairs, _, _, _, wxx, wyy, wxy = products(x, y, 2, degree)
    bend = (Q[0] * ((wxx * w) @ wxx.T + (wyy * w) @ wyy.T)
            + Q[1] * ((wxx * w) @ wyy.T + (wyy * w) @ wxx.T)
            + 4 * Q[2] * (wxy * w) @ wxy.T) / 12
    _, p, px, py, pxx, pyy, pxy = products(x, y, 0, 2 * (degree - 2))
    e = 1 - x**2 - y**2
    c, cx, cy = e**2, -4 * x * e, -4 * y * e
    cxx, cyy, cxy = -4 * e + 8 * x**2, -4 * e + 8 * y**2, 8 * x * y
    psi = c * p
    psixx = cxx * p + 2 * cx * px + c * pxx
    psiyy = cyy * p + 2 * cy * py + c * pyy
    psixy = cxy * p + cx * py + cy * px + c * pxy
    S11, S12, S66 = compliance(Q)
    airy = (S11 * ((psixx * w) @ psixx.T + (psiyy * w) @ psiyy.T)
            + S12 * ((psixx * w) @ psiyy.T + (psiyy * w) @ psixx.T)
            + S66 * (psixy * w) @ psixy.T)
    gauss = (wxx[:, None] * wyy[None] + wyy[:, None] * wxx[None]
             - 2 * wxy[:, None] * wxy[None])
    n = len(pairs)
    source = (psi * w) @ gauss.reshape(n * n, -1).T
    factor = np.linalg.cholesky(airy)
    stretch = solve_triangular(factor, source, lower=True).reshape(-1, n, n)
    columns = []
    for i, j in pairs:
        if i <= j and i % 2 == 0 and j % 2 == 0:
            v = np.zeros(n)
            v[pairs.index((i, j))] = 1
            v[pairs.index((j, i))] = 1
            columns.append(v)
    return SimpleNamespace(bend=bend, stretch=stretch, pairs=pairs,
                           mean_xx=wxx @ w, mean_yy=wyy @ w, mean_xy=wxy @ w,
                           sym=np.array(columns).T)


def load(plate, F, delta=0.0):
    return F / 2 * ((1 + delta) * plate.mean_xx + (1 - delta) * plate.mean_yy)


def energy(c, plate, force):
    b = 0.5 * (plate.stretch @ c) @ c
    return 0.5 * c @ plate.bend @ c + 0.5 * b @ b - force @ c


def gradient(c, plate, force):
    J = plate.stretch @ c
    return plate.bend @ c + (0.5 * J @ c) @ J - force


def hessian(c, plate, force=None):
    J = plate.stretch @ c
    return plate.bend + np.tensordot(0.5 * J @ c, plate.stretch, 1) + J.T @ J


def symmetric_state(plate, F):
    """Follow the fourfold-symmetric cap from zero load to F."""
    Z = plate.sym
    y = np.zeros(Z.shape[1])
    for part in np.linspace(0, F, 9)[1:]:
        force = load(plate, part)
        for _ in range(8):
            c = Z @ y
            y = y - np.linalg.solve(Z.T @ hessian(c, plate) @ Z,
                                    Z.T @ gradient(c, plate, force))
    c = Z @ y
    assert np.linalg.norm(Z.T @ gradient(c, plate, force)) < 1e-6 * F
    return c


def ritz_threshold(plate, guess):
    def lowest(F):
        H = hessian(symmetric_state(plate, F), plate)
        return eigh(H, plate.bend, eigvals_only=True)[0]
    return brentq(lowest, 0.5 * guess, 3 * guess, xtol=1e-9 * guess)


def settle(plate, F, A, B, delta=0.0):
    """Minimise the energy from a start with curvatures A, B; then polish."""
    force = load(plate, F, delta)
    start = np.zeros(len(plate.pairs))
    start[plate.pairs.index((2, 0))] = A / 4
    start[plate.pairs.index((0, 2))] = B / 4
    c = minimize(energy, start, args=(plate, force), jac=gradient, hess=hessian,
                 method="trust-exact", options={"gtol": 1e-4}).x
    for _ in range(12):
        c = c - np.linalg.solve(hessian(c, plate), gradient(c, plate, force))
    assert np.linalg.norm(gradient(c, plate, force)) < 1e-6 * F
    assert np.linalg.eigvalsh(hessian(c, plate))[0] > 0
    return c, plate.mean_xx @ c, plate.mean_yy @ c


def closed_threshold(Q):
    """Derived critical force F and critical curvature, both scaled."""
    S11, S12, S66 = compliance(Q)
    Estar = 8 / (6 * S11 + 2 * S12 + S66)
    k = min(Q[0] - Q[1], 2 * Q[2])
    A = 4 * np.sqrt(k / Estar)
    return (Q[0] + Q[1] + k) * A / 6, A, k, Estar


def layered_threshold(Q, Qf, tau, guess):
    """Critical scaled mismatch from displacements and through-thickness energy.

    The film has relative thickness tau and its full elastic energy.
    """
    x, y, w = disc_rule(6, 16)
    zero, one = 0 * x, 0 * x + 1
    shape = np.array([[one, 3 * x**2, y**2, zero, zero, zero],
                      [zero, zero, zero, one, 3 * y**2, x**2],
                      [zero, zero, 2 * x * y, zero, zero, 2 * x * y]])
    g = np.array([-1, 1]) / np.sqrt(3)
    levels = [(z, 0.5, Q, 0) for z in g / 2]
    levels += [(0.5 + tau * (1 + v) / 2, tau / 2, Qf, 1) for v in g]
    roots = []
    for z, wz, q, film in levels:
        stiff = np.array([[q[0], q[1], 0], [q[1], q[0], 0], [0, 0, q[2]]])
        roots.append(np.linalg.cholesky(stiff).T * np.sqrt(wz))

    def stack(root, field):
        rows = np.tensordot(root, field, 1) * np.sqrt(w)
        return rows
    M = np.concatenate([np.moveaxis(stack(r, shape), 1, 2).reshape(-1, 6)
                        for r in roots])
    U = np.linalg.qr(M)[0]

    def relaxed(s, d, mismatch):
        A, B = s + d, s - d
        rest = []
        for (z, _, _, film), root in zip(levels, roots):
            strain = np.array([A**2 * x**2 / 2 - z * A + film * mismatch,
                               B**2 * y**2 / 2 - z * B + film * mismatch,
                               A * B * x * y])
            rest.append(stack(root, strain).ravel())
        rest = np.concatenate(rest)
        rest = rest - U @ (U.T @ rest)
        return 0.5 * rest @ rest

    def slope(s, mismatch, t=0.5):
        v = [relaxed(s + n * t, 0, mismatch) for n in (-2, -1, 1, 2)]
        return (v[0] - 8 * v[1] + 8 * v[2] - v[3]) / (12 * t)

    def split_stiffness(mismatch):
        s = brentq(slope, 0, 30, args=(mismatch,), xtol=1e-10)
        v0 = relaxed(s, 0, mismatch)
        return (16 * (relaxed(s, 0.5, mismatch) - v0)
                - (relaxed(s, 1.0, mismatch) - v0)) / 3
    return brentq(split_stiffness, 0.5 * guess, 2 * guess, xtol=1e-9 * guess)


# Example inputs: rough typical values, room temperature
C11, C12, C44 = 166.0, 64.0, 80.0            # silicon, GPa
E_film, nu_film = 410.0, 0.28                # tungsten, GPa
R, h, h_f = 50e-3, 200e-6, 500e-9            # m
density = 2330.0                             # silicon, kg/m^3
low_strain, high_strain = 1.0e-3, 2.5e-3
stress_anisotropy = 0.01

Q = (C11 - C12**2 / C11, C12 - C12**2 / C11, C44)
M_f = E_film / (1 - nu_film)
Q_film = (M_f / (1 + nu_film), nu_film * M_f / (1 + nu_film),
          M_f * (1 - nu_film) / (2 * (1 + nu_film)))
F_c, A_c, k, Estar = closed_threshold(Q)
tau = h_f / h

# Thresholds: numerical Airy/Ritz eigenvalue against the derived formula
nu = 0.3
Q_iso = (100 / (1 - nu**2), 100 * nu / (1 - nu**2), 100 / (2 * (1 + nu)))
Q_soft = (Q[0], Q[1], 30.0)
for stiffness in (Q, Q_iso, Q_soft):
    expected = closed_threshold(stiffness)[0]
    found = ritz_threshold(build_plate(2, stiffness), expected)
    assert abs(found / expected - 1) < 1e-6
iso_formula = 4 * 100 / (1 - nu) / (3 * (1 + nu)**1.5)
assert abs(ritz_threshold(build_plate(2, Q_iso), iso_formula) / iso_formula - 1) < 1e-6

# Thin-film limit of the layered displacement model (film 1e-5 of the wafer)
thin = 1e-5
thin_guess = F_c / (M_f * thin)
thin_ratio = layered_threshold(Q, Q_film, thin, thin_guess) / thin_guess
assert abs(thin_ratio - 1) < 1e-3            # finite-film terms are of order 10*thin

# Branches on both sides of the threshold
plate2 = build_plate(2, Q)
to_F = M_f * tau * R**2 / h**2               # mismatch strain -> scaled force
F_low, F_high = low_strain * to_F, high_strain * to_F
mu_low, mu = F_low / F_c, F_high / F_c
assert mu_low < 1 < mu
A_low = brentq(lambda s: (Q[0] + Q[1]) * s / 12 + Estar * s**3 / 192 - F_low / 2, 0, 50)
_, a_num, b_num = settle(plate2, F_low, 1.2 * A_c, 0.5 * A_c)
assert abs(a_num / A_low - 1) < 1e-6 and abs(b_num / A_low - 1) < 1e-6
A_big = A_c * (mu + np.sqrt(mu**2 - 1))
A_small = A_c * (mu - np.sqrt(mu**2 - 1))
c_high, a_num, b_num = settle(plate2, F_high, 1.2 * A_c, 0.8 * A_c)
assert abs(a_num / A_big - 1) < 1e-6 and abs(b_num / A_small - 1) < 1e-6
cap_high = symmetric_state(plate2, F_high)
energy_gain = energy(cap_high, plate2, load(plate2, F_high)) - energy(
    c_high, plate2, load(plate2, F_high))
assert energy_gain > 0

# Stability of the split branch: determinant and twist stiffness
H = hessian(c_high, plate2)
ix, iy, it = [plate2.pairs.index(p) for p in ((2, 0), (0, 2), (1, 1))]
determinant = (H[ix, ix] * H[iy, iy] - H[ix, iy]**2) / 16**2
assert abs(determinant / (4 * Q[0] * k * (mu**2 - 1) / 144) - 1) < 1e-6
assert abs(H[it, it] / ((4 * Q[2] - 2 * k) / 12) - 1) < 1e-6

# Cube-root response to unequal film stress at threshold
tiny = 1e-5
_, a_num, b_num = settle(plate2, F_c, 1.1 * A_c, 0.9 * A_c, tiny)
cube_root = (2 * tiny * (Q[0] + k) / k)**(1 / 3)
assert abs((a_num - b_num) / (2 * A_c) / cube_root - 1) < 1e-2
_, a_imp, b_imp = settle(plate2, F_c, 1.3 * A_c, 0.7 * A_c, stress_anisotropy)

# Non-uniform curvature: richer deflection bases
refined, shapes = {}, {}
for degree in (4, 6, 8):
    plate = build_plate(degree, Q)
    refined[degree] = ritz_threshold(plate, F_c)
    if degree > 4:
        shapes[degree] = settle(plate, F_high, A_big, A_small)[1:]
assert abs(refined[8] / refined[6] - 1) < 5e-3
assert max(abs(np.subtract(shapes[8], shapes[6]))) < 0.03 * A_big
cap = symmetric_state(plate, refined[8])
mode = eigh(hessian(cap, plate), plate.bend)[1][:, 0]
mode_xx, mode_yy, mode_xy = [m @ mode for m in
                             (plate.mean_xx, plate.mean_yy, plate.mean_xy)]
assert abs(mode_xx + mode_yy) < 1e-4 * abs(mode_xx)
assert abs(mode_xy) < 1e-4 * abs(mode_xx)
cap_mean = plate.mean_xx @ cap

# Other neglected effects
strain_c = F_c / to_F
layer_ratio = layered_threshold(Q, Q_film, tau, F_c / (M_f * tau)) * M_f * tau / F_c
x, y, w = disc_rule(6, 16)
ring_depth = w @ ((1 - x**2 - y**2) / 2)     # mean depth below edge, per curvature
f_c = F_c * 1e9 * h**3 / R**2
m_c = f_c * h / 2
gravity_ratio = density * constants.g * h * R**2 * ring_depth / 2 / m_c
k_mean = (Q[0] - Q[1] + 2 * Q[2]) / 2
M_s = Q[0] + Q[1]
iso_ratio = closed_threshold(((M_s + k_mean) / 2, (M_s - k_mean) / 2, k_mean / 2))[0] / F_c
stoney_ratio = (Q[0] + Q[1]) * A_c / 6 / F_c
curv = h / R**2                              # scaled curvature -> 1/m


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("wafer radius", R * 1e3, "mm")
show("wafer thickness", h * 1e6, "um")
show("film thickness", h_f * 1e9, "nm")
show("Si C11", C11, "GPa")
show("Si C12", C12, "GPa")
show("Si C44", C44, "GPa")
show("W Young modulus", E_film, "GPa")
show("W Poisson ratio", nu_film)
show("Si density", density, "kg/m3")
show("film biaxial modulus M_f", M_f, "GPa")
show("wafer Q11", Q[0], "GPa")
show("wafer Q12", Q[1], "GPa")
show("splitting stiffness along <100>, Q11-Q12", Q[0] - Q[1], "GPa")
show("splitting stiffness along <110>, 2 Q66", 2 * Q[2], "GPa")
show("membrane modulus Estar", Estar, "GPa")
show("critical film force", f_c, "N/m")
show("critical mismatch strain", strain_c * 100, "%")
show("critical film stress", strain_c * M_f * 1e3, "MPa")
show("critical curvature", A_c * curv, "1/m")
show("critical radius of curvature", 1 / (A_c * curv), "m")
show("critical bow (centre to edge)", A_c * h / 2 * 1e6, "um")
show("Stoney stress / true stress at threshold", stoney_ratio)
show("low mismatch", low_strain * 100, "%")
show("low mismatch / critical", mu_low)
show("cap curvature at low mismatch", A_low * curv, "1/m")
show("Stoney curvature at low mismatch", 6 * F_low / (Q[0] + Q[1]) * curv, "1/m")
show("high mismatch", high_strain * 100, "%")
show("high mismatch / critical (mu)", mu)
show("larger curvature at high mismatch", A_big * curv, "1/m")
show("smaller curvature at high mismatch", A_small * curv, "1/m")
show("unstable cap curvature at high mismatch", plate2.mean_xx @ cap_high * curv, "1/m")
show("curvature ratio at high mismatch", A_big / A_small)
for degree in (4, 6, 8):
    show(f"threshold ratio to closed form, degree {degree}", refined[degree] / F_c, "", 5)
show("degree-8 critical mismatch", strain_c * refined[8] / F_c * 100, "%")
show("degree-8 mean cap curvature at its threshold", cap_mean * curv, "1/m")
for degree in (6, 8):
    show(f"degree-{degree} larger mean curvature, high mismatch", shapes[degree][0] * curv, "1/m")
    show(f"degree-{degree} smaller mean curvature, high mismatch", shapes[degree][1] * curv, "1/m")
show("threshold ratio, film 1e-5 of wafer thickness", thin_ratio, "", 7)
show("threshold ratio, real film thickness and stiffness", layer_ratio, "", 5)
show("threshold ratio, isotropic average of Si", iso_ratio)
show("gravity moment / critical film moment", gravity_ratio * 100, "%", 3)
show("film stress anisotropy delta", stress_anisotropy * 100, "%")
show("larger curvature at threshold with delta", a_imp * curv, "1/m")
show("smaller curvature at threshold with delta", b_imp * curv, "1/m")
show("edge slope at threshold", A_c * h / R, "rad", 3)
show("stored film energy at threshold", f_c * strain_c, "J/m2", 3)
print("PASS")
```

Running it gives the output below. Thresholds, curvatures and other wafer results with no degree in their label are for constant-curvature shapes, and the unequal film stress (delta) has its axes along <100>.

```
wafer radius: 50 mm
wafer thickness: 200 um
film thickness: 500 nm
Si C11: 166 GPa
Si C12: 64 GPa
Si C44: 80 GPa
W Young modulus: 410 GPa
W Poisson ratio: 0.28
Si density: 2330 kg/m3
film biaxial modulus M_f: 569.4 GPa
wafer Q11: 141.3 GPa
wafer Q12: 39.33 GPa
splitting stiffness along <100>, Q11-Q12: 102 GPa
splitting stiffness along <110>, 2 Q66: 160 GPa
membrane modulus Estar: 147.5 GPa
critical film force: 501.5 N/m
critical mismatch strain: 0.1761 %
critical film stress: 1003 MPa
critical curvature: 0.2661 1/m
critical radius of curvature: 3.757 m
critical bow (centre to edge): 332.7 um
Stoney stress / true stress at threshold: 0.6391
low mismatch: 0.1 %
low mismatch / critical: 0.5678
cap curvature at low mismatch: 0.1855 1/m
Stoney curvature at low mismatch: 0.2364 1/m
high mismatch: 0.25 %
high mismatch / critical (mu): 1.419
larger curvature at high mismatch: 0.6458 1/m
smaller curvature at high mismatch: 0.1097 1/m
unstable cap curvature at high mismatch: 0.3228 1/m
curvature ratio at high mismatch: 5.889
threshold ratio to closed form, degree 4: 1.0255
threshold ratio to closed form, degree 6: 1.033
threshold ratio to closed form, degree 8: 1.0326
degree-8 critical mismatch: 0.1819 %
degree-8 mean cap curvature at its threshold: 0.3037 1/m
degree-6 larger mean curvature, high mismatch: 0.6181 1/m
degree-6 smaller mean curvature, high mismatch: 0.2061 1/m
degree-8 larger mean curvature, high mismatch: 0.6185 1/m
degree-8 smaller mean curvature, high mismatch: 0.2062 1/m
threshold ratio, film 1e-5 of wafer thickness: 1.000149
threshold ratio, real film thickness and stiffness: 1.0373
threshold ratio, isotropic average of Si: 1.231
gravity moment / critical film moment: 2.85 %
film stress anisotropy delta: 1 %
larger curvature at threshold with delta: 0.3707 1/m
smaller curvature at threshold with delta: 0.1765 1/m
edge slope at threshold: 0.0133 rad
stored film energy at threshold: 0.883 J/m2
PASS
```
